# Thermodynamic factor of a one-dimensional lattice gas at half coverage: test program

```python
"""
Result under test: for a one-dimensional lattice gas with energy
E * sum n_i n_(i+1), the thermodynamic factor
    Gamma = d(mu/kT)/d ln(theta) = <N>/<(N-<N>)^2>
equals 2 exp(E/2kT) at coverage theta = 1/2.
Symbols: n_i = 0 or 1 occupation, E pair energy (positive = repulsion),
mu chemical potential from the isolated-adatom energy, theta coverage,
bE = E/kT, u = mu/kT, x = exp(-E/kT), z = exp(mu/kT).
"""
import numpy as np
import sympy as sp
from scipy.constants import k, e
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp


def gamma_half(bE):
    return 2.0 * np.exp(bE / 2)


def gamma_any(theta, bE):
    root = np.sqrt(1 - 4 * theta * (1 - theta) * (1 - np.exp(-bE)))
    return 1 / ((1 - theta) * root)


def coverage(u, bE):
    h = (u - bE) / 2
    return 0.5 * (1 + np.sinh(h) / np.sqrt(np.sinh(h)**2 + np.exp(bE)))


def derivatives(f, u, step=0.05):
    """First and second derivative of f at u, five-point stencils."""
    a, b, c, d, g = [f(u + m * step) for m in (-2, -1, 0, 1, 2)]
    first = (a - 8 * b + 8 * d - g) / (12 * step)
    second = (-a + 16 * b - 30 * c + 16 * d - g) / (12 * step**2)
    return first, second


# ---- example parameters (round values, chosen for illustration) ----
E = 0.05             # eV
T = 300.0            # K
site = 0.30          # nm
step_spacing = 2.0   # nm
step_binding = 0.30  # eV, extra binding at the step edge
segment = 30         # sites between kinks
window = 100         # sites in the counting window
kT = k * T / e
bE = E / kT

# ---- test: all states of a ring, averages from the definition ----
ring = 16
states = (np.arange(2**ring)[:, None] >> np.arange(ring)) & 1
number = states.sum(axis=1)
pairs = (states * np.roll(states, 1, axis=1)).sum(axis=1)


def ring_average(u, b):
    w = np.exp(u * number - b * pairs)
    w /= w.sum()
    mean = w @ number
    return w, mean, w @ (number - mean)**2


for b in (bE, -bE, 0.7):
    w, mean, var = ring_average(b, b)
    assert abs(mean / ring - 0.5) < 1e-10
    assert abs(mean / var / gamma_half(b) - 1) < 1e-5
    r = -np.tanh(b / 4)
    for j in (1, 2, 3):
        corr = w @ (states[:, 0] * states[:, j]) - 0.25
        # the ring also correlates the long way round, of order r^(ring-j)
        assert abs(corr - r**j / 4) < 1e-4
    for shift in (-2.0, -0.8, 1.1):
        w, mean, var = ring_average(b + shift, b)
        theta = mean / ring
        assert abs(theta - coverage(b + shift, b)) < 1e-3
        # finite-ring corrections stay below one part in a thousand
        assert abs(mean / var / gamma_any(theta, b) - 1) < 1e-3


# ---- test: canonical counting, mu from free-energy differences ----
def log_binomial(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def log_canonical(sites, atoms, b):
    c = np.arange(1, min(atoms, sites - atoms) + 1)  # number of clusters
    terms = (np.log(sites / c) + log_binomial(atoms - 1, c - 1)
             + log_binomial(sites - atoms - 1, c - 1) - b * (atoms - c))
    return logsumexp(terms)


for atoms in (3, 8, 11):  # the cluster count against the listed states
    direct = np.log(np.exp(-bE * pairs[number == atoms]).sum())
    assert abs(log_canonical(ring, atoms, bE) - direct) < 1e-9


def gamma_canonical(sites, atoms, b):
    f = [log_canonical(sites, atoms + m, b) for m in (-1, 0, 1)]
    return -atoms * (f[0] - 2 * f[1] + f[2])


canonical = gamma_canonical(2000, 1000, bE)
# corrections are of order 1/atoms
assert abs(canonical / gamma_half(bE) - 1) < 5e-3
assert abs(gamma_canonical(4000, 1000, bE) / gamma_any(0.25, bE) - 1) < 5e-3

# ---- test: symbolic second derivative of the transfer-matrix eigenvalue ----
z, q = sp.symbols("z q", positive=True)  # q = exp(-E/2kT)
matrix = sp.Matrix([[1, sp.sqrt(z)], [sp.sqrt(z), z * q**2]])
lam = (matrix.trace() + sp.sqrt(matrix.trace()**2 - 4 * matrix.det())) / 2
theta_sym = z * sp.diff(sp.log(lam), z)
slope_sym = z * sp.diff(theta_sym, z)
assert sp.simplify(theta_sym.subs(z, 1 / q**2) - sp.Rational(1, 2)) == 0
assert sp.simplify(slope_sym.subs(z, 1 / q**2) - q / 4) == 0


# ---- mean field, slope taken numerically from its chemical potential ----
def gamma_mean_field(theta, b):
    def mu(t):
        return np.log(t / (1 - t)) + 2 * b * t
    return theta * derivatives(mu, theta, 1e-3)[0]


mean_field = gamma_mean_field(0.5, bE)
assert abs(mean_field - (2 + bE)) < 1e-7
small = 1e-3
assert abs((gamma_half(small) - 2) / small - 1) < 1e-3


# ---- neglected effect: point-dipole tail along the row, truncated ----
def gamma_dipole_row(reach, b):
    size = 2**reach
    old = np.arange(size)
    bits = (old[:, None] >> np.arange(reach)) & 1
    coupling = b / np.arange(1, reach + 1)**3

    def log_lambda(u):
        m = np.zeros((size, size))
        m[old, (old << 1) & (size - 1)] += 1.0
        m[old, ((old << 1) | 1) & (size - 1)] += np.exp(u - bits @ coupling)
        return np.log(np.linalg.eigvals(m).real.max())

    theta, slope = derivatives(log_lambda, coupling.sum())
    assert abs(theta - 0.5) < 1e-6
    return theta / slope


assert abs(gamma_dipole_row(1, bE) / gamma_half(bE) - 1) < 1e-5
row_second = gamma_dipole_row(2, bE)
row_tail = gamma_dipole_row(8, bE)


# ---- neglected effect: coupling between rows, first order ----
def gamma_two_rows(b, v):
    s = np.array([[0, 0], [0, 1], [1, 0], [1, 1]])

    def log_lambda(u):
        column = u * s.sum(axis=1) - v * s[:, 0] * s[:, 1]
        m = np.exp(-b * (s @ s.T) + (column[:, None] + column) / 2)
        return np.log(np.linalg.eigvalsh(m)[-1])

    total, slope = derivatives(log_lambda, b + v / 2)
    assert abs(total - 1.0) < 1e-6
    return total / slope


weak = 1e-3
shift = gamma_two_rows(bE, weak) - gamma_two_rows(bE, 0.0)
assert abs(shift / (0.5 * weak) - 1) < 0.02  # second order in the coupling
along = np.arange(-20000, 20001, dtype=float)
row_sum = sum(2 * ((along**2 + (m * step_spacing / site)**2)**-1.5).sum()
              for m in range(1, 301))
cross_shift = 0.5 * bE * row_sum


# ---- neglected effect: kinks cut the row into open segments ----
def segment_weights(length, b):
    empty = np.zeros(length + 1)
    full = np.zeros(length + 1)
    empty[0], full[1] = 1.0, 1.0
    for _ in range(length - 1):
        grown = np.roll(empty + np.exp(-b) * full, 1)
        grown[0] = 0.0
        empty, full = empty + full, grown
    return empty + full


weights = segment_weights(segment, bE)
atoms_in = np.arange(segment + 1)


def segment_moments(u):
    p = weights * np.exp(u * atoms_in)
    p /= p.sum()
    mean = p @ atoms_in
    return mean, p @ (atoms_in - mean)**2


u_half = brentq(lambda u: segment_moments(u)[0] - segment / 2, -5, 10)
seg_mean, seg_var = segment_moments(u_half)
gamma_segment = seg_mean / seg_var

# ---- neglected effect: atoms on the terrace at mu = E ----
terrace_cover = 1 / (1 + np.exp((step_binding - E) / kT))
terrace_rows = step_spacing / site - 1
terrace_atoms = terrace_cover * terrace_rows

# ---- number fluctuation in a window of an infinite row ----
r = -np.tanh(bE / 4)
lag = np.arange(1, window)
window_var = 0.25 * (window + 2 * ((window - lag) * r**lag).sum())

G = gamma_half(bE)
w, ring_mean, ring_var = ring_average(bE, bE)
print(f"pair energy E = {E:.3f} eV")
print(f"temperature T = {T:.0f} K")
print(f"site spacing = {site:.2f} nm")
print(f"step spacing = {step_spacing:.1f} nm")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"E/kT = {bE:.4f} (dimensionless)")
print(f"exp(E/2kT) = {np.exp(bE / 2):.4f} (dimensionless)")
print(f"Gamma at half coverage, formula = {G:.4f} (dimensionless)")
print(f"Gamma, 16-site ring enumeration = {ring_mean / ring_var:.4f}")
print(f"Gamma, canonical ring of 2000 sites = {canonical:.4f}")
print(f"Gamma without interaction = {gamma_half(0.0):.4f}")
print(f"Gamma, mean field = {mean_field:.4f}")
print(f"mean field / exact = {mean_field / G:.4f}")
print(f"slope d theta/d(mu/kT) at half coverage = {0.5 / G:.5f}")
for t in (0.1, 0.25, 0.5, 0.75, 0.9):
    print(f"Gamma at coverage {t:.2f} = {gamma_any(t, bE):.4f}")
for temp in (200.0, 300.0, 500.0):
    value = gamma_half(E * e / (k * temp))
    print(f"Gamma at half coverage, {temp:.0f} K = {value:.4f}")
print(f"attraction E = {-E:.3f} eV: Gamma = {gamma_half(-bE):.4f}")
print(f"attraction, mean field Gamma = {gamma_mean_field(0.5, -bE):.4f}")
print(f"neighbour correlation ratio r = {r:.4f}")
print(f"window = {window} sites, length = {window * site:.1f} nm")
print(f"rms fluctuation of atom number in window = {np.sqrt(window_var):.3f} atoms")
print(f"rms fluctuation without interaction = {np.sqrt(window / 4):.3f} atoms")
print("Neglected effects, half coverage:")
print(f"Gamma with dipole 2nd neighbour = {row_second:.4f}")
print(f"Gamma with dipole tail to 8th neighbour = {row_tail:.4f}")
print(f"change from truncated point-dipole tail = {100 * (row_tail / G - 1):.2f} %")
print(f"point-dipole sum S over other rows = {row_sum:.4f} (dimensionless)")
print(f"first-order shift of Gamma from other rows = {cross_shift:.4f}")
print(f"change from other rows = {100 * cross_shift / G:.2f} %")
print(f"kink segment = {segment} sites, length = {segment * site:.1f} nm")
print(f"Gamma of open segments = {gamma_segment:.4f}")
print(f"change from kinks = {100 * (gamma_segment / G - 1):.2f} %")
print(f"extra step binding = {step_binding:.2f} eV")
print(f"terrace coverage = {terrace_cover:.2e} (dimensionless)")
print(f"terrace atoms per step site = {terrace_atoms:.2e}")
print("all tests passed")
```

It prints:

```
pair energy E = 0.050 eV
temperature T = 300 K
site spacing = 0.30 nm
step spacing = 2.0 nm
thermal energy kT = 0.02585 eV
E/kT = 1.9341 (dimensionless)
exp(E/2kT) = 2.6302 (dimensionless)
Gamma at half coverage, formula = 5.2603 (dimensionless)
Gamma, 16-site ring enumeration = 5.2603
Gamma, canonical ring of 2000 sites = 5.2623
Gamma without interaction = 2.0000
Gamma, mean field = 3.9341
mean field / exact = 0.7479
slope d theta/d(mu/kT) at half coverage = 0.09505
Gamma at coverage 0.10 = 1.3356
Gamma at coverage 0.25 = 2.2271
Gamma at coverage 0.50 = 5.2603
Gamma at coverage 0.75 = 6.6814
Gamma at coverage 0.90 = 12.0208
Gamma at half coverage, 200 K = 8.5310
Gamma at half coverage, 300 K = 5.2603
Gamma at half coverage, 500 K = 3.5729
attraction E = -0.050 eV: Gamma = 0.7604
attraction, mean field Gamma = 0.0659
neighbour correlation ratio r = -0.4491
window = 100 sites, length = 30.0 nm
rms fluctuation of atom number in window = 3.100 atoms
rms fluctuation without interaction = 5.000 atoms
Neglected effects, half coverage:
Gamma with dipole 2nd neighbour = 5.2358
Gamma with dipole tail to 8th neighbour = 5.4030
change from truncated point-dipole tail = 2.71 %
point-dipole sum S over other rows = 0.1477 (dimensionless)
first-order shift of Gamma from other rows = 0.1429
change from other rows = 2.72 %
kink segment = 30 sites, length = 9.0 nm
Gamma of open segments = 5.1423
change from kinks = -2.24 %
extra step binding = 0.30 eV
terrace coverage = 6.31e-05 (dimensionless)
terrace atoms per step site = 3.58e-04
all tests passed
```
